**Isotropic g = 30/7 of the middle doublet for spin 5/2**

The program treats H = D[S_z² − 35/12] + E(S_x² − S_y²) + g0 μB B·S with S = 5/2 and g0 = 2, where D and E are the axial and rhombic zero-field parameters. At E/D = 1/3 it asserts the levels 0 and ±(4√7/3)D, the composition of the middle doublet, and its weak-field g = 30/7 along 30 random directions. With δ = 1/3 − E/D, it asserts that g_z and g_y change linearly as (30/7)(1 ± 9δ/7), while g_x is stationary. Full diagonalisation confirms the finite-field coefficient 96/49 for a field along x. For 9.5 GHz the first-order resonance field is 158.4 mT, and D/h = 15 GHz raises it to between 159.7 and 160.6 mT along the principal axes. An ensemble of 400,000 random sites, treated to first order in the field, gives an absorption peak near 158.5 mT, the centre of a 1 mT bin. Removing the sites with E/D > 0.25 leaves about 5% of the derivative signal there; the program asserts that less than 60% remains.

## Numerical check

```python
"""
Result under test: for S = 5/2 and
  H = D[Sz^2 - 35/12] + E(Sx^2 - Sy^2) + g0 muB B.S,   E/D = 1/3,
the middle Kramers doublet has zero energy and isotropic g = 15 g0/7 = 30/7
(g0 = 2) to first order in the field. Near E/D = 1/3 the g values split
linearly, and a random glass shows a narrow feature at g = 30/7.
Symbols: lam = E/D, delta = 1/3 - lam, gap = distance from the middle doublet
to either outer doublet, x = g0 muB B / gap. Energies are divided by h (GHz).
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import brentq

g0 = 2.0
muB_GHz_per_mT = const.value("Bohr magneton") / const.h * 1e-12
rng = np.random.default_rng(7)

# Spin matrices from the ladder operator
m = np.arange(2.5, -3, -1)
raising = np.diag(np.sqrt(8.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
Sx = (raising + raising.conj().T) / 2
Sy = (raising - raising.conj().T) / 2j
Sz = np.diag(m).astype(complex)
S = np.array([Sx, Sy, Sz])
one = np.eye(6)
assert np.allclose(Sx @ Sy - Sy @ Sx, 1j * Sz)


def zero_field(lam):
    """Zero-field Hamiltonian in units of D."""
    return Sz @ Sz - 35 / 12 * one + lam * (Sx @ Sx - Sy @ Sy)


def doublet_g(hamiltonian, k):
    """Principal g values (x, y, z) of doublet k = 0, 1, 2 by projection."""
    vec = np.linalg.eigh(hamiltonian)[1][:, 2 * k:2 * k + 2]
    values = []
    for comp in S:
        proj = vec.conj().T @ comp @ vec
        values.append(2 * g0 * np.sqrt(np.trace(proj @ proj).real / 2))
    return np.array(values)


def random_directions(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


# Levels and the middle doublet at the rhombic limit
H0 = zero_field(1 / 3)
levels, states = np.linalg.eigh(H0)
gap_over_D = 4 * np.sqrt(7) / 3
assert np.allclose(levels, np.repeat([-gap_over_D, 0, gap_over_D], 2))
g_mid = 30 / 7
middle = states[:, 2:4]
for n in random_directions(30):
    proj = middle.conj().T @ np.tensordot(n, S, 1) @ middle
    assert np.allclose(np.linalg.eigvalsh(proj), [-15 / 14, 15 / 14])

# Composition of the middle states when quantised along x
val, mix = np.linalg.eigh(middle.conj().T @ Sx @ middle)
x_basis = np.linalg.eigh(Sx)[1]          # ascending m: -5/2 ... 5/2
weights_x = np.abs(x_basis.conj().T @ (middle @ mix[:, 1]))**2
assert np.allclose(weights_x, [0, 5 / 14, 0, 0, 0, 9 / 14])

# Folding of lam above 1/3, and linear splitting around 1/3
assert np.allclose(np.sort(doublet_g(zero_field(0.4), 1)),
                   np.sort(doublet_g(zero_field(0.6 / 2.2), 1)))
step = 1e-4
slope = (doublet_g(zero_field(1 / 3 - step), 1)
         - doublet_g(zero_field(1 / 3 + step), 1)) / (2 * step)
assert np.allclose(slope, g_mid * 9 / 7 * np.array([0, -1, 1]), atol=1e-4)


# Finite-field correction from full diagonalization
def middle_splitting(D, B, n):
    H = D * H0 + g0 * muB_GHz_per_mT * B * np.tensordot(n, S, 1)
    e = np.linalg.eigvalsh(H)
    return e[3] - e[2]


def correction_coefficient(n, x):
    B = x * gap_over_D / (g0 * muB_GHz_per_mT)
    return (1 - middle_splitting(1.0, B, n) / (15 / 7 * x * gap_over_D)) / x**2


axes = np.eye(3)
coef = np.array([correction_coefficient(n, 0.01) for n in axes])
coef_double = np.array([correction_coefficient(n, 0.02) for n in axes])
assert abs(coef[0] - 96 / 49) < 0.01
assert np.allclose(coef, coef_double, rtol=0.02, atol=0.01)
assert abs(coef[1] - coef[2]) < 1e-5

# Worked example
freq = 9.5
D_ex = 15.0
gap = gap_over_D * D_ex
B_first = freq / (g_mid * muB_GHz_per_mT)


def resonance(D, n):
    return brentq(lambda B: middle_splitting(D, B, n) - freq, 100, 250)


def strength(g, n):
    """Squared transition g, averaged over drive directions normal to B."""
    geff2 = np.sum(g**2 * n**2, axis=-1)
    return (np.sum(g**2, axis=-1) - np.sum(g**4 * n**2, axis=-1) / geff2) / 2


# Test the strength against explicit spin-1/2 matrix elements
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
g_test = np.array([1.3, 4.1, 6.7])
n_test = random_directions(1)[0]
vec = np.linalg.eigh(np.tensordot(g_test * n_test, pauli / 2, 1))[1]
p1 = np.cross(n_test, [1.0, 0, 0])
p1 /= np.linalg.norm(p1)
p2 = np.cross(n_test, p1)
explicit = 0.0
for angle in np.arange(8) * np.pi / 4:
    drive = np.cos(angle) * p1 + np.sin(angle) * p2
    op = np.tensordot(g_test * drive, pauli / 2, 1)
    explicit += 4 * abs(vec[:, 0].conj() @ op @ vec[:, 1])**2 / 8
assert np.isclose(explicit, strength(g_test, n_test))

# Random glass: isotropic Gaussian traceless tensors, first order in field
sites = 400000
A = rng.normal(size=(sites, 3, 3))
A = (A + A.transpose(0, 2, 1)) / 2
t = np.linalg.eigvalsh(A)
t -= t.mean(axis=1)[:, None]
t = np.take_along_axis(t, np.argsort(np.abs(t), axis=1), axis=1)
lam_site = np.abs(t[:, 0] - t[:, 1]) / (3 * np.abs(t[:, 2]))
assert lam_site.max() <= 1 / 3 + 1e-9
D_site = np.abs(t[:, 2])
D_site *= D_ex / D_site.mean()
n_site = random_directions(sites)
lam_grid = np.linspace(0, 1 / 3, 401)
edges = np.arange(40.0, 401.0, 1.0)
centres = (edges[1:] + edges[:-1]) / 2
absorb = np.zeros(len(centres))
absorb_cut = np.zeros(len(centres))
keep = lam_site < 0.25
for k in range(3):
    table = np.array([doublet_g(zero_field(q), k) for q in lam_grid])
    g = np.stack([np.interp(lam_site, lam_grid, table[:, i])
                  for i in range(3)], axis=1)
    geff = np.sqrt(np.sum(g**2 * n_site**2, axis=1))
    B_res = freq / (geff * muB_GHz_per_mT)
    w = strength(g, n_site) / geff
    absorb += np.histogram(B_res, edges, weights=w)[0]
    absorb_cut += np.histogram(B_res[keep], edges, weights=w[keep])[0]
smooth_width = 2.0
smooth = gaussian_filter1d(absorb, smooth_width)
deriv = gaussian_filter1d(absorb, smooth_width, order=1)
deriv_cut = gaussian_filter1d(absorb_cut, smooth_width, order=1)
B_up, B_down = centres[np.argmax(deriv)], centres[np.argmin(deriv)]
assert B_up < B_first < B_down and B_down - B_up < 15
window = (centres > 140) & (centres < 180)
cut_ratio = np.ptp(deriv_cut[window]) / np.ptp(deriv[window])
assert cut_ratio < 0.6
B_peak = centres[window][np.argmax(smooth[window])]

# Neglected effects
a_cubic = 0.3
quartic = sum(np.linalg.matrix_power(c, 4) for c in S) - 707 / 16 * one
assert abs(np.trace(quartic)) < 1e-9
g_cubic = doublet_g(D_ex * H0 + a_cubic / 6 * quartic, 1)


def middle_population(T):
    return 1 / (1 + 2 * np.cosh(gap * 1e9 * const.h / (const.k * T)))


density_cm3 = 1e19
dipolar_mT = (const.mu_0 / (4 * np.pi) * density_cm3 * 1e6 * g0
              * const.value("Bohr magneton") * np.sqrt(8.75) * 1e3)
weak_limit = 5.0


def triple(v):
    return "  ".join(f"{q:.4f}" for q in v)


print(f"microwave frequency: {freq:.1f} GHz")
print(f"chosen D/h: {D_ex:.1f} GHz = {D_ex*1e9/const.c/100:.3f} cm^-1")
print("levels / D:", triple(levels[::2] + 0.0))
print(f"gap/D: {gap_over_D:.4f}; gap/h: {gap:.2f} GHz")
print("weights of m = 5/2 and -3/2 along x:",
      f"{weights_x[5]:.4f} {weights_x[1]:.4f}")
for k, name in enumerate(["lower", "middle", "upper"]):
    print(f"{name} doublet g (x, y, z):", triple(doublet_g(H0, k)))
print(f"30/7: {g_mid:.4f}")
g_free = 15 / 7 * abs(const.value("electron g factor"))
print(f"middle g with free-electron g0: {g_free:.4f}")
print(f"first-order resonance field: {B_first:.2f} mT")
print("slope dg/d(delta) (x, y, z):", triple(slope + 0.0))
for lam in (0.30, 0.25):
    print(f"middle g at E/D = {lam:.2f}:", triple(doublet_g(zero_field(lam), 1)))
print("finite-field coefficient (x, y, z):", triple(coef))
x_ex = g0 * muB_GHz_per_mT * B_first / gap
print(f"expansion parameter g0 muB B/gap: {x_ex:.4f}")
for D in (10.0, 15.0, 30.0):
    fields = [resonance(D, n) for n in axes]
    print(f"full resonance field, D/h = {D:.0f} GHz (x, y, z), mT:",
          "  ".join(f"{b:.2f}" for b in fields))
print(f"random glass, number of sites: {sites}")
print(f"share of sites with E/D > 0.25: {np.mean(~keep):.3f}")
print(f"Gaussian smoothing width (standard deviation): {smooth_width:.1f} mT")
print(f"steepest rise of absorption (bin centre): {B_up:.1f} mT")
print(f"absorption peak near g = 30/7 (bin centre): {B_peak:.1f} mT")
print(f"steepest fall of absorption (bin centre): {B_down:.1f} mT")
print(f"derivative signal left without E/D > 0.25: {cut_ratio:.3f}")
print(f"share of sites with |D|/h < {weak_limit:.0f} GHz (mean 15 GHz):",
      f"{np.mean(D_site < weak_limit):.4f}")
print(f"middle g with axis-aligned cubic a/h = {a_cubic:.1f} GHz:", triple(g_cubic))
for T in (300, 4):
    print(f"middle doublet population at {T} K: {middle_population(T):.4f}")
print(f"dipolar field scale at {density_cm3:.0e} Fe/cm^3: {dipolar_mT:.3f} mT")
print("all tests passed")
```

Running it gives:

```
microwave frequency: 9.5 GHz
chosen D/h: 15.0 GHz = 0.500 cm^-1
levels / D: -3.5277  -0.0000  3.5277
gap/D: 3.5277; gap/h: 52.92 GHz
weights of m = 5/2 and -3/2 along x: 0.6429 0.3571
lower doublet g (x, y, z): 0.8571  9.6784  0.6073
middle doublet g (x, y, z): 4.2857  4.2857  4.2857
upper doublet g (x, y, z): 0.8571  0.6073  9.6784
30/7: 4.2857
middle g with free-electron g0: 4.2907
first-order resonance field: 158.38 mT
slope dg/d(delta) (x, y, z): -0.0000  -5.5102  5.5102
middle g at E/D = 0.30: 4.2555  4.0935  4.4713
middle g at E/D = 0.25: 4.0816  3.7628  4.7607
finite-field coefficient (x, y, z): 1.9586  1.1025  1.1025
expansion parameter g0 muB B/gap: 0.0838
full resonance field, D/h = 10 GHz (x, y, z), mT: 163.50  161.53  161.53
full resonance field, D/h = 15 GHz (x, y, z), mT: 160.60  159.67  159.67
full resonance field, D/h = 30 GHz (x, y, z), mT: 158.92  158.69  158.69
random glass, number of sites: 400000
share of sites with E/D > 0.25: 0.338
Gaussian smoothing width (standard deviation): 2.0 mT
steepest rise of absorption (bin centre): 156.5 mT
absorption peak near g = 30/7 (bin centre): 158.5 mT
steepest fall of absorption (bin centre): 161.5 mT
derivative signal left without E/D > 0.25: 0.047
share of sites with |D|/h < 5 GHz (mean 15 GHz): 0.0081
middle g with axis-aligned cubic a/h = 0.3 GHz: 4.2870  4.3339  4.2360
middle doublet population at 300 K: 0.3333
middle doublet population at 4 K: 0.2927
dipolar field scale at 1e+19 Fe/cm^3: 0.055 mT
all tests passed
```
